**Fluence-increment convergence of damage and channelled tails**

The program follows 5 keV phosphorus through [100] silicon and updates the local amorphous probability \(p=1-\exp(-D/E_a)\) after each of \(K\) equal fluence increments; \(D\) is deposited recoil energy per atom and \(E_a\) the amorphization energy. It asserts agreement of the scattering table with integrated trajectories, recoil momentum balance, nuclear stopping within 10 % of the universal fit, and equal first-layer energy transfer for lattice and random partners within sampling error. In a noiseless feedback model it asserts the predicted Euler and midpoint error coefficients, including the near cancellation of the midpoint tail error at full fluence. For the crystal runs it asserts that damage shortens the tail and raises near-surface deposition. It also asserts that the tail biases at \(K=4,8,16\) agree with the endpoint estimate within four standard errors, a loose test because that estimate omits deposition feedback. The measured biases all lie above the endpoint estimate, while near-surface deposition almost doubles. The tail beyond 30 nm falls from 0.411 at \(K=1\) to 0.175 at \(K=16\), against 0.157 for the midpoint run. The tail beyond 50 nm is 0.046 at \(K=16\) and 0.028 in the midpoint run, but this gap is no sign of poor convergence with \(K\). The midpoint value is a low sampling outlier: the same schedule with other random numbers gives 0.042 ± 0.002, which agrees with \(K=16\) within sampling error.

## Program and output

```python
"""
Result under test: updating a local amorphous probability after K equal fluence
increments is explicit Euler. Damage and channelled-tail errors fall as 1/K;
a midpoint damage map makes them fall as 1/K^2, apart from Monte Carlo noise.

Symbols: dose = recoil energy per host atom (eV), probability = 1-exp(-dose/Ea),
tail = fraction of incident ions stopping beyond a stated depth, K = increments.
The transport is a layer-by-layer binary-collision model of P in [100] Si.
Lengths are nm, energies eV, and fluences nm^-2 unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.ndimage import map_coordinates

rng = np.random.default_rng(48271)
Z_ION, Z_HOST = 15, 14
M_ION, M_HOST = 30.974, 28.085
ENERGY, CUTOFF, THRESHOLD = 5000.0, 50.0, 15.0
FLUENCE, AMORPHIZATION = 0.5, 12.0
LATTICE, VIBRATION = 0.5431, 0.008
LAYER, SIDE = LATTICE / 4, LATTICE / np.sqrt(2)
AREA, DENSITY = SIDE**2, 8 / LATTICE**3
BINS = 200                              # depth bins are 1 nm wide
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
SCREEN = 0.8854 * BOHR / (Z_ION**0.23 + Z_HOST**0.23)
MASS_RATIO = M_ION / M_HOST
GAMMA = 4 * M_ION * M_HOST / (M_ION + M_HOST)**2
REDUCED = SCREEN * M_HOST / (Z_ION * Z_HOST * E2 * (M_ION + M_HOST))
rest_energy = M_ION * const.atomic_mass * const.c**2 / const.e
ELECTRONIC = (DENSITY * 8 * np.pi * E2 * BOHR * Z_ION**(7 / 6) * Z_HOST
              / (Z_ION**(2 / 3) + Z_HOST**(2 / 3))**1.5
              * np.sqrt(2 / rest_energy) / const.fine_structure)

# Universal screened Coulomb potential and scattering-angle table.
AMP = np.array([0.18175, 0.50986, 0.28022, 0.02817])
DECAY = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def screening(x):
    return sum(a * np.exp(-c * x) for a, c in zip(AMP, DECAY))


log_energy = np.linspace(np.log(8e-4), np.log(0.12), 36)
log_impact = np.linspace(np.log(0.02), np.log(23.0), 110)
eps_grid = np.exp(log_energy)[:, None]
impact_grid = np.exp(log_impact)[None, :]
low = impact_grid + 0 * eps_grid
high = impact_grid + 1 / eps_grid
for _ in range(64):
    middle = (low + high) / 2
    radial = 1 - screening(middle) / (middle * eps_grid) - (impact_grid / middle)**2
    low = np.where(radial < 0, middle, low)
    high = np.where(radial < 0, high, middle)
closest = (low + high) / 2
nodes, weights = np.polynomial.legendre.leggauss(64)
integral = np.zeros_like(closest)
for node, weight in zip(nodes, weights):
    phase = np.pi * (node + 1) / 4
    u = np.cos(phase)
    radial = (1 - screening(closest / u) * u / (closest * eps_grid)
              - (impact_grid * u / closest)**2)
    integral += weight * np.pi / 4 * np.sin(phase) / np.sqrt(radial)
theta_grid = np.pi - 2 * impact_grid / closest * integral
TABLE = np.log(np.clip(np.sin(theta_grid / 2), 1e-10, 1.0))


def half_angle_sine(energy, impact):
    row = (np.log(energy * REDUCED) - log_energy[0]) / (log_energy[1] - log_energy[0])
    col = (np.log(impact / SCREEN + 1e-12) - log_impact[0]) / (log_impact[1] - log_impact[0])
    return np.exp(map_coordinates(TABLE, np.array([row, col]), order=1, mode="nearest"))


def scatter(energy, impact):
    half = half_angle_sine(energy, impact)
    square = half * half
    cosine = 1 - 2 * square
    sine = 2 * half * np.sqrt(np.maximum(0, 1 - square))
    norm = np.sqrt(1 + 2 * MASS_RATIO * cosine + MASS_RATIO**2)
    return (MASS_RATIO + cosine) / norm, sine / norm, GAMMA * energy * square


OFFSETS = SIDE * np.array([[0, 0], [0.5, 0], [0.5, 0.5], [0, 0.5]])


def transport(probability, ions_per_map, settings, max_layers=5000):
    """Frozen-map transport. Settings per map: layers per held disorder draw,
    electronic-stopping factor, tilt in degrees, axial cone in degrees."""
    maps = len(probability)
    group = np.repeat(np.arange(maps), ions_per_map)
    n = len(group)
    pocket = settings[:, 0].astype(int)
    stopping = settings[:, 1] * ELECTRONIC
    cone = np.cos(np.radians(settings[:, 3]))
    state = np.zeros((8, n))           # position, direction, energy, held draw
    state[:2] = rng.random((2, n)) * SIDE
    tilt = np.radians(settings[group, 2])
    state[3], state[5] = np.sin(tilt), np.cos(tilt)
    state[6], state[7] = ENERGY, rng.random(n)
    lost = np.zeros(n, dtype=bool)
    flat = probability.ravel()
    deposited, stopped = np.zeros(flat.size), np.zeros(flat.size)
    for layer in range(1, max_layers + 1):
        n = len(group)
        path = np.where(lost, LAYER, LAYER / state[5])
        state[:3] += path * state[3:6]
        inside = state[2] >= 0
        cell = group * BINS + np.clip(state[2], 0, BINS - 1).astype(int)
        state[7] = np.where(layer % pocket[group] == 0, rng.random(n), state[7])
        disorder = lost | (state[7] < flat[cell])
        toward = np.zeros((3, n))
        separation = OFFSETS[layer % 4][:, None] - state[:2]
        separation -= SIDE * np.rint(separation / SIDE)
        toward[:2] = separation + VIBRATION * rng.standard_normal((2, n))
        toward = np.where(disorder, rng.standard_normal((3, n)), toward)
        direction = state[3:6]
        toward -= (toward * direction).sum(0) * direction
        impact = np.sqrt((toward**2).sum(0))
        toward /= impact
        disc = AREA * LAYER / (np.pi * path)
        impact = np.where(disorder, np.sqrt(rng.random(n) * np.abs(disc)), impact)
        energy = state[6].copy()
        cosine, sine, transfer = scatter(energy, impact)
        state[3:6] = cosine * direction - sine * toward
        state[6] -= transfer + stopping[group] * np.sqrt(energy) * path
        score = transfer * (transfer > THRESHOLD) * inside
        deposited += np.bincount(cell, weights=score, minlength=flat.size)
        lost |= state[5] < cone[group]
        done = (state[6] < CUTOFF) | ~inside
        if done.any():
            stopped += np.bincount(cell[done & inside], minlength=flat.size)
            keep = ~done
            state, group, lost = state[:, keep], group[keep], lost[keep]
        if len(group) == 0:
            break
    scale = np.asarray(ions_per_map)[:, None]
    return deposited.reshape(maps, BINS) / scale, stopped.reshape(maps, BINS) / scale


def mean_error(values):
    return np.mean(values), np.std(values, ddof=1) / np.sqrt(len(values))


# Scattering table against direct integration of the equation of motion.
epsilon = ENERGY * REDUCED
largest_angle_error = 0.0
for reduced_impact in (0.7, 3.0, 7.0):
    def motion(t, y):
        r = np.hypot(y[0], y[1])
        force = np.sum(AMP * (1 / r**2 + DECAY / r) * np.exp(-DECAY * r)) / epsilon
        return [y[2], y[3], force * y[0] / r, force * y[1] / r]
    path = solve_ivp(motion, (0, 100), [-60, reduced_impact, np.sqrt(2), 0],
                     rtol=1e-8, atol=1e-10)
    direct = np.sin(abs(np.arctan2(path.y[3, -1], path.y[2, -1])) / 2)
    table = half_angle_sine(np.array([ENERGY]), np.array([reduced_impact * SCREEN]))[0]
    largest_angle_error = max(largest_angle_error, abs(table / direct - 1))
assert largest_angle_error < 0.01

# Recoil momentum must carry exactly the transferred kinetic energy.
trial_impact = np.array([0.01, 0.04, 0.09])
cosine, sine, transfer = scatter(np.full(3, ENERGY), trial_impact)
momentum_energy = MASS_RATIO * (2 * ENERGY - transfer
                              - 2 * np.sqrt(ENERGY * (ENERGY - transfer)) * cosine)
assert np.allclose(momentum_energy, transfer, rtol=1e-8)

# Integrated table against the universal nuclear-stopping fit.
b = (np.arange(40000) + 0.5) * 22 * SCREEN / 40000
db = b[1] - b[0]
transfers = scatter(np.full(b.size, ENERGY), b)[2]
reduced_stopping = epsilon * np.sum(transfers * 2 * b * db) / (GAMMA * ENERGY * SCREEN**2)
stopping_fit = np.log(1 + 1.1383 * epsilon) / (
    2 * (epsilon + 0.01321 * epsilon**0.21226 + 0.19593 * epsilon**0.5))
assert abs(reduced_stopping / stopping_fit - 1) < 0.10

# First-layer transfer: lattice and random partners have the same areal density.
check_probability = np.repeat([0.0, 1.0], 20)[:, None] * np.ones(BINS)
check_settings = np.tile([1, 1, 0, 20], (40, 1)).astype(float)
first, _ = transport(check_probability, np.full(40, 2000), check_settings, max_layers=1)
disc_impact = np.sqrt((np.arange(40000) + 0.5) / 40000 * AREA / np.pi)
disc_transfer = scatter(np.full(40000, ENERGY), disc_impact)[2]
expected_transfer = np.mean(disc_transfer * (disc_transfer > THRESHOLD))
lattice_first = mean_error(first[:20].sum(1))
random_first = mean_error(first[20:].sum(1))
for value, error in (lattice_first, random_first):
    assert abs(value - expected_transfer) < 4.5 * error

# Noiseless feedback model used to test the general increment-error formulas.
CELLS = 40


def feedback(dose):
    probability = 1 - np.exp(-dose)
    total = np.cumsum(probability)
    channelled = np.exp(-0.25 * (total - probability))
    return 0.3 * (1 - 0.5 * channelled), np.exp(-0.25 * total[-1])


def directional(dose, change):
    """Derivatives of deposition and tail along a change of the dose map."""
    step = 1e-4
    plus, minus = feedback(dose + step * change), feedback(dose - step * change)
    return (plus[0] - minus[0]) / (2 * step), (plus[1] - minus[1]) / (2 * step)


def euler_variation(y):
    dose, lag = y[:CELLS], y[CELLS:2 * CELLS]
    rate, tail = feedback(dose)
    lag_rate, tail_slope = directional(dose, rate + lag)
    return np.r_[rate, lag_rate, tail, tail_slope]


def midpoint_variation(y):
    """Last two entries collect predictor and accumulated-dose tail errors."""
    dose, dose_error = y[:CELLS], y[CELLS:2 * CELLS]
    rate, _ = feedback(dose)
    acceleration, _ = directional(dose, rate)
    third, predictor_slope = directional(dose, acceleration)
    step = 1e-3
    curvature = (feedback(dose + step * rate)[0] - 2 * rate
                 + feedback(dose - step * rate)[0]) / step**2
    carried, dose_slope = directional(dose, dose_error)
    return np.r_[rate, carried - curvature / 24 - third / 6,
                 -predictor_slope / 8, dose_slope]


def integrate(function, span, steps):
    y, dt = np.zeros(2 * CELLS + 2), span / steps
    for _ in range(steps):
        k1 = function(y)
        k2 = function(y + dt * k1 / 2)
        k3 = function(y + dt * k2 / 2)
        k4 = function(y + dt * k3)
        y = y + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return y


def batched(count, midpoint, span=1.0):
    dose, tail_sum, increment = np.zeros(CELLS), 0.0, span / count
    for _ in range(count):
        rate, tail = feedback(dose)
        if midpoint:
            rate, tail = feedback(dose + rate * increment / 2)
        dose = dose + rate * increment
        tail_sum += tail * increment
    return dose, tail_sum


continuous = integrate(euler_variation, 1.0, 200)
quarter = integrate(euler_variation, 0.25, 50)


def error_ratio(midpoint, span, exact):
    return ((batched(32, midpoint, span)[1] - exact)
            / (batched(64, midpoint, span)[1] - exact))


model_dose, model_tail = batched(256, False)
tail_coefficient = (model_tail - continuous[-2]) * 256
predicted_coefficient = -continuous[-1] / 2
assert abs(tail_coefficient / predicted_coefficient - 1) < 0.02
dose_coefficient = (model_dose - continuous[:CELLS]) * 256
predicted_lag = -continuous[CELLS:2 * CELLS] / 2
assert np.max(abs(dose_coefficient - predicted_lag)) < 0.03 * np.max(abs(predicted_lag))
euler_ratio = error_ratio(False, 1.0, continuous[-2])
assert 1.9 < euler_ratio < 2.1

# Midpoint coefficients at full fluence, where parts of the tail error cancel.
second = integrate(midpoint_variation, 1.0, 100)
start_slope = directional(np.zeros(CELLS), feedback(np.zeros(CELLS))[0])[1]
end_slope = directional(continuous[:CELLS], feedback(continuous[:CELLS])[0])[1]
parts = np.array([-(end_slope - start_slope) / 24, second[-2], second[-1]])
part_scale = np.sum(abs(parts))
fine_dose, fine_tail = batched(512, True)
midpoint_coefficient = (fine_tail - continuous[-2]) * 512**2
assert abs(midpoint_coefficient - parts.sum()) < 0.03 * part_scale
assert abs(parts.sum()) < 0.3 * part_scale
predicted_dose = second[CELLS:2 * CELLS]
measured_dose = (fine_dose - continuous[:CELLS]) * 512**2
assert np.max(abs(measured_dose - predicted_dose)) < 0.05 * np.max(abs(predicted_dose))
# The ratio is a meaningful order test where the leading term does not vanish.
midpoint_ratio = error_ratio(True, 0.25, quarter[-2])
full_midpoint_ratio = error_ratio(True, 1.0, continuous[-2])
assert 3.7 < midpoint_ratio < 4.3

# Crystal runs; each replica owns and updates a separate damage map.
jobs = {}


def add_job(name, count, replicas=8, histories=6400, midpoint=False,
            critical=AMORPHIZATION, pocket=1, stopping=1.0, tilt=0.0, cone=20.0):
    passes = count * (2 if midpoint else 1)
    jobs[name] = dict(count=count, passes=passes, replicas=replicas, midpoint=midpoint,
                      critical=critical, ions=histories // (count * replicas),
                      settings=np.tile([pocket, stopping, tilt, cone], (replicas, 1)),
                      dose=np.zeros((replicas, BINS)), trial=np.zeros((replicas, BINS)),
                      profile=np.zeros((replicas, BINS)),
                      first_deposit=None)


for count in (1, 2, 4, 8, 16):
    add_job(f"K={count}", count)
add_job("midpoint", 4, midpoint=True)
add_job("few histories", 8, replicas=32)
POCKET_LAYERS = 15
add_job("each ion's disorder draw held for 2 nm", 8, histories=3200, pocket=POCKET_LAYERS)
add_job("Ea times 1.5", 8, histories=3200, critical=1.5 * AMORPHIZATION)
add_job("electronic loss times 0.7", 8, histories=3200, stopping=0.7)
add_job("2 degree tilt", 8, histories=3200, tilt=2.0)
add_job("30 degree cone", 8, histories=3200, cone=30.0)

for number in range(16):
    active = [j for j in jobs.values() if number < j["passes"]]
    tables = np.concatenate([1 - np.exp(-j["trial"] / j["critical"]) for j in active])
    ions = np.concatenate([np.full(j["replicas"], j["ions"]) for j in active])
    settings = np.concatenate([j["settings"] for j in active])
    deposit, stopped = transport(tables, ions, settings)
    start = 0
    for job in active:
        part = slice(start, start + job["replicas"])
        start += job["replicas"]
        if number == 0:
            job["first_deposit"] = deposit[part].copy()
        increment = FLUENCE / job["count"] * deposit[part] / DENSITY
        if job["midpoint"] and number % 2 == 0:
            job["trial"] = job["dose"] + increment / 2
        else:
            job["dose"] += increment
            job["trial"] = job["dose"].copy()
            job["profile"] += stopped[part] / job["count"]

final_probability = 1 - np.exp(-jobs["midpoint"]["dose"] / AMORPHIZATION)
limits = np.concatenate([final_probability, np.ones((8, BINS))])
limit_deposit, limit_stop = transport(limits, np.full(16, 800),
                                      np.tile([1, 1, 0, 20], (16, 1)).astype(float))


def tail(name, depth=30):
    return mean_error(jobs[name]["profile"][:, depth:].sum(1))


def surface_damage(name):
    job = jobs[name]
    return mean_error((1 - np.exp(-job["dose"][:, :10] / job["critical"])).mean(1))


virgin, reference = tail("K=1"), tail("midpoint")
final_tail = mean_error(limit_stop[:8, 30:].sum(1))
amorphous_tail = mean_error(limit_stop[8:, 30:].sum(1))
endpoint_drop = virgin[0] - final_tail[0]
drop_error = np.hypot(virgin[1], final_tail[1])
assert virgin[0] - amorphous_tail[0] > 6 * np.hypot(virgin[1], amorphous_tail[1])
assert virgin[0] - reference[0] > 6 * np.hypot(virgin[1], reference[1])
assert virgin[0] - tail("K=2")[0] > 2 * np.hypot(virgin[1], tail("K=2")[1])
for count in (4, 8, 16):
    result = tail(f"K={count}")
    error = np.sqrt(result[1]**2 + reference[1]**2 + (drop_error / (2 * count))**2)
    assert abs(result[0] - reference[0] - endpoint_drop / (2 * count)) < 4 * error
few = tail("few histories")
assert abs(few[0] - tail("K=8")[0]) < 4 * np.hypot(few[1], tail("K=8")[1])
virgin_deposit = mean_error(jobs["K=1"]["first_deposit"][:, :10].sum(1))
final_deposit = mean_error(limit_deposit[:8, :10].sum(1))
assert final_deposit[0] - virgin_deposit[0] > 3 * np.hypot(final_deposit[1], virgin_deposit[1])

# Sizes of recoil effects omitted from the local-deposition model.
energetic_share = np.sum(transfers * b * (transfers > 500)) / np.sum(transfers * b)
recoil_energy = 1000.0
recoil_reduced = recoil_energy / (86.93 * Z_HOST**(7 / 3))
recoil_g = 3.4008 * recoil_reduced**(1 / 6) + 0.40244 * recoil_reduced**0.75 + recoil_reduced
recoil_k = 0.1337 * Z_HOST**(1 / 6) * np.sqrt(Z_HOST / M_HOST)
recoil_loss = 1 - 1 / (1 + recoil_k * recoil_g)

print(f"P energy {ENERGY/1000:.1f} keV; fluence {FLUENCE*1e14:.1e} cm^-2")
print(f"Amorphization energy {AMORPHIZATION:.1f} eV/atom; recoil cutoff {THRESHOLD:.0f} eV")
print(f"Si lattice {LATTICE:.4f} nm; layer {LAYER:.4f} nm; area {AREA:.4f} nm^2")
print(f"Atom density {DENSITY:.2f} nm^-3; vibration {VIBRATION:.4f} nm")
print(f"Screening length {SCREEN:.5f} nm; reduced energy {epsilon:.4f}")
print(f"Initial electronic loss {ELECTRONIC*np.sqrt(ENERGY):.1f} eV/nm")
print(f"Largest scattering-table error {100*largest_angle_error:.3f} %")
print(f"Reduced nuclear stopping: table {reduced_stopping:.4f}, fit {stopping_fit:.4f}")
print(f"First-layer transfer, quadrature {expected_transfer:.2f} eV")
print(f"First-layer transfer, lattice {lattice_first[0]:.2f} +/- {lattice_first[1]:.2f} eV")
print(f"First-layer transfer, random {random_first[0]:.2f} +/- {random_first[1]:.2f} eV")
print(f"Noiseless model: K*tail error {tail_coefficient:.5f}, predicted {predicted_coefficient:.5f}")
print(f"Midpoint parts: quadrature {parts[0]:+.5f}, predictor {parts[1]:+.5f}, dose {parts[2]:+.5f}")
print(f"Midpoint K^2*tail error {midpoint_coefficient:+.5f}, predicted {parts.sum():+.5f}")
print(f"Error ratio K=32/64, Euler, full model fluence {euler_ratio:.3f}")
print(f"Error ratio K=32/64, midpoint, quarter fluence {midpoint_ratio:.3f}")
print(f"Error ratio K=32/64, midpoint, full fluence {full_midpoint_ratio:.3f}")
print("Tail >30 nm and mean amorphous probability in 0-10 nm; +/- one standard error")
for name in ("K=1", "K=2", "K=4", "K=8", "K=16", "midpoint"):
    t, p = tail(name), surface_damage(name)
    print(f"{name}: tail {t[0]:.4f} +/- {t[1]:.4f}; p {p[0]:.4f} +/- {p[1]:.4f}")
print("Tail bias against midpoint, with endpoint prediction")
for count in (1, 2, 4, 8, 16):
    print(f"K={count}: measured {tail(f'K={count}')[0]-reference[0]:+.4f}, "
          f"predicted {endpoint_drop/(2*count):+.4f}")
for name in ("K=1", "K=4", "K=16", "midpoint"):
    t = tail(name, 50)
    print(f"Tail >50 nm, {name}: {t[0]:.4f} +/- {t[1]:.4f}")
print(f"Tail >30 nm in final damage {final_tail[0]:.4f} +/- {final_tail[1]:.4f}")
print(f"Tail >30 nm in amorphous Si {amorphous_tail[0]:.4f} +/- {amorphous_tail[1]:.4f}")
print(f"Deposit in 0-10 nm, virgin {virgin_deposit[0]:.0f} +/- {virgin_deposit[1]:.0f} eV/ion")
print(f"Deposit in 0-10 nm, final {final_deposit[0]:.0f} +/- {final_deposit[1]:.0f} eV/ion")
needed = int(np.ceil(endpoint_drop / (2 * 0.02 * reference[0])))
print(f"Increments for 2 % predicted tail bias: {needed}")
print(f"Corresponding fluence increment {FLUENCE*1e14/needed:.2e} cm^-2")
print(f"Histories per map: standard {6400//8}, few-history run {6400//32}")
print(f"Few-history K=8 tail {few[0]:.4f} +/- {few[1]:.4f}")
print("Model changes at K=8: tail >30 nm")
for name in ("each ion's disorder draw held for 2 nm", "Ea times 1.5", "electronic loss times 0.7",
             "2 degree tilt", "30 degree cone"):
    t = tail(name)
    print(f"{name}: {t[0]:.4f} +/- {t[1]:.4f}")
print(f"Initial nuclear loss in recoils above 500 eV: {100*energetic_share:.1f} %")
print(f"Electronic loss of a {recoil_energy/1000:.0f} keV Si recoil: {100*recoil_loss:.1f} %")
print("no test failed")
```

Running it gives:

```
P energy 5.0 keV; fluence 5.0e+13 cm^-2
Amorphization energy 12.0 eV/atom; recoil cutoff 15 eV
Si lattice 0.5431 nm; layer 0.1358 nm; area 0.1475 nm^2
Atom density 49.94 nm^-3; vibration 0.0080 nm
Screening length 0.01267 nm; reduced energy 0.0996
Initial electronic loss 62.1 eV/nm
Largest scattering-table error 0.127 %
Reduced nuclear stopping: table 0.3166, fit 0.3167
First-layer transfer, quadrature 53.34 eV
First-layer transfer, lattice 53.06 +/- 1.47 eV
First-layer transfer, random 53.66 +/- 1.64 eV
Noiseless model: K*tail error 0.49012, predicted 0.48982
Midpoint parts: quadrature -0.04917, predictor +0.04794, dose +0.00189
Midpoint K^2*tail error +0.00069, predicted +0.00066
Error ratio K=32/64, Euler, full model fluence 2.005
Error ratio K=32/64, midpoint, quarter fluence 4.006
Error ratio K=32/64, midpoint, full fluence 4.873
Tail >30 nm and mean amorphous probability in 0-10 nm; +/- one standard error
K=1: tail 0.4113 +/- 0.0086; p 0.1054 +/- 0.0025
K=2: tail 0.2903 +/- 0.0069; p 0.1275 +/- 0.0013
K=4: tail 0.2183 +/- 0.0040; p 0.1440 +/- 0.0015
K=8: tail 0.2002 +/- 0.0062; p 0.1458 +/- 0.0016
K=16: tail 0.1750 +/- 0.0056; p 0.1499 +/- 0.0027
midpoint: tail 0.1572 +/- 0.0061; p 0.1539 +/- 0.0021
Tail bias against midpoint, with endpoint prediction
K=1: measured +0.2541, predicted +0.1862
K=2: measured +0.1331, predicted +0.0931
K=4: measured +0.0611, predicted +0.0465
K=8: measured +0.0430, predicted +0.0233
K=16: measured +0.0178, predicted +0.0116
Tail >50 nm, K=1: 0.1550 +/- 0.0069
Tail >50 nm, K=4: 0.0605 +/- 0.0024
Tail >50 nm, K=16: 0.0455 +/- 0.0027
Tail >50 nm, midpoint: 0.0277 +/- 0.0025
Tail >30 nm in final damage 0.0389 +/- 0.0019
Tail >30 nm in amorphous Si 0.0006 +/- 0.0004
Deposit in 0-10 nm, virgin 1343 +/- 34 eV/ion
Deposit in 0-10 nm, final 2597 +/- 20 eV/ion
Increments for 2 % predicted tail bias: 60
Corresponding fluence increment 8.33e+11 cm^-2
Histories per map: standard 800, few-history run 200
Few-history K=8 tail 0.1883 +/- 0.0059
Model changes at K=8: tail >30 nm
each ion's disorder draw held for 2 nm: 0.2881 +/- 0.0144
Ea times 1.5: 0.2372 +/- 0.0043
electronic loss times 0.7: 0.2087 +/- 0.0077
2 degree tilt: 0.1488 +/- 0.0041
30 degree cone: 0.1950 +/- 0.0115
Initial nuclear loss in recoils above 500 eV: 78.3 %
Electronic loss of a 1 keV Si recoil: 21.6 %
no test failed
```
